Defocus phase and Rayleigh depth of focus

A wafer surface displaced by z from best focus receives the plane waves of the image with phases that depend on their angles. The eight problems below derive this phase, turn it into a depth of focus, and apply it to a stepper of wavelength 365 nm and numerical aperture 0.45 that prints over a step of 1000 nm.

CONVENTIONS

The light is monochromatic with vacuum wavelength λ, and the field is a scalar with time factor exp(−iωt). It travels towards +z, and z = 0 is best focus. The medium behind the lens has index n and wavenumber k = 2πn/λ. A plane wave makes the angle θ with the axis. The pupil is circular, and its edge corresponds to θ₀, so that NA = n sin θ₀ with θ₀ < 90°. Defocus is the only aberration. Numbers for the gap between lens and wafer use an assumed index n = 1.

The symbol φ is the phase lag of a tilted wave behind the axial wave, and Φ is its value at the pupil edge. Both change sign with z. The word "range" means the full distance between the two limits of focus, and "half-range" means the distance from best focus to one limit.

PROBLEM 1. The phase of a tilted wave

Two plane waves, one along the axis and one at angle θ, are in phase at the focus. By how much do they differ at the axial point z?

Solution. With x as the transverse coordinate in the plane of tilt, the tilted wave is

U = exp[ik(x sin θ + z cos θ)].

Two derivatives along x give −k² sin²θ U, and two along z give −k² cos²θ U. Their sum is −k²U, so U satisfies the Helmholtz equation.

On the axis, x = 0. The tilted wave has gained the phase kz cos θ, while the axial wave has gained kz. The lag is the difference:

φ(θ) = kz(1 − cos θ) = (2πnz/λ)(1 − cos θ).

As an optical path difference this is W = φλ/2π = nz(1 − cos θ).

Away from the axis, the factor exp(ikx sin θ) does not depend on z. Moving the observation plane by z therefore multiplies each plane wave by exp(ikz) exp(−iφ). The first factor is common to all waves and drops out of the intensity. The second differs from wave to wave, so defocus acts on the image as a phase φ(θ) written across the pupil.

PROBLEM 2. From angle to pupil radius

Express the lag through the relative pupil radius ρ = n sin θ / NA, which runs from 0 to 1. Find the small-angle form and the factor by which it differs from the full one at the pupil edge.

Solution. Since sin θ = ρNA/n, multiply and divide 1 − cos θ by 1 + cos θ:

1 − cos θ = sin²θ / (1 + cos θ) = (ρ²NA²/n²) / (1 + cos θ).

The lag becomes

φ = [2πz NA²ρ² / (nλ)] / (1 + cos θ).

For small angles the denominator tends to 2, which leaves the paraxial lag

φ = πz NA²ρ² / (nλ), with the edge value Φ = πz NA² / (nλ).

Paraxial defocus is thus a phase quadratic in the pupil radius. At the edge,

full lag / paraxial lag = 2 / (1 + cos θ₀) = 1 / cos²(θ₀/2).

This factor exceeds 1 for every θ₀ between 0 and 90°, so the paraxial form understates the lag. For the stepper, θ₀ = 26.7° and the factor is 1.057.

PROBLEM 3. What the lag does to a point image

A point image is formed by a pupil filled with uniform amplitude. In the paraxial limit, find the intensity at its centre as a function of Φ, relative to best focus. Evaluate it for an edge lag of a quarter wave.

Solution. On the axis all plane waves add with their phases φ = Φρ². A ring of the pupil has an area proportional to ρ dρ, so the normalised field is

U = 2 ∫₀¹ exp(−iΦρ²) ρ dρ.

Substitute s = ρ², ds = 2ρ dρ:

U = ∫₀¹ exp(−iΦs) ds = exp(−iΦ/2) · sin(Φ/2) / (Φ/2).

The relative intensity is

I = [sin(Φ/2) / (Φ/2)]².

A quarter wave is Φ = π/2. Then sin²(π/4) = 1/2 and (π/4)² = π²/16, so

I = (1/2) / (π²/16) = 8/π² = 0.811.

Does a smaller lag guarantee a higher intensity? Put y = |Φ|/2. The derivative of sin y / y has the sign of y cos y − sin y. This expression vanishes at y = 0 and has the derivative −y sin y, which is negative for 0 < y < π. Hence I falls steadily from 1 at y = 0 to 0 at y = π. For y ≥ π it cannot exceed 1/π², which lies below 8/π². The conditions |Φ| ≤ π/2 and I ≥ 8/π² are therefore equivalent for this pupil.

PROBLEM 4. The depth of focus

Take as the limit of focus an edge path difference of a quarter wave, |W| = λ/4. Find the half-range and the range, first paraxially and then for any θ₀.

Solution. The paraxial edge lag from Problem 2 is set to ±π/2:

πz NA² / (nλ) = ±π/2, so z = ± nλ / (2NA²).

The paraxial range is twice the half-range, nλ/NA².

For any θ₀ the path difference from Problem 1 gives

n|z|(1 − cos θ₀) = λ/4, so |z| = λ / [4n(1 − cos θ₀)].

With 1 − cos θ₀ = 2 sin²(θ₀/2), the half-range is λ/[8n sin²(θ₀/2)]. The range D is

D = λ / [4n sin²(θ₀/2)].

To compare the two, insert NA = n sin θ₀ = 2n sin(θ₀/2) cos(θ₀/2) into the paraxial range. The result is

D = (nλ/NA²) cos²(θ₀/2).

The full range is shorter than the paraxial one by the same factor by which the full lag is larger.

PROBLEM 5. Does 8/π² survive at large angles?

Problem 3 used the quadratic phase. Repeat the calculation with the full lag for two pupils: (a) equal amplitude per solid angle, (b) equal amplitude per area of the pupil coordinate ρ.

Solution. Let m = 1 − cos θ₀ and w = (1 − cos θ)/m. The new variable w runs from 0 to 1, and the lag is φ = Φw without approximation.

(a) The solid angle of a ring is proportional to sin θ dθ, hence to dw. The normalised field is

U = ∫₀¹ exp(−iΦw) dw.

This is the integral of Problem 3. Its intensity is [sin(Φ/2)/(Φ/2)]² for every θ₀ < 90°, and at a quarter wave it is again 8/π².

(b) The area of a ring in ρ is proportional to sin θ cos θ dθ. This adds the weight cos θ = 1 − mw, whose mean over w is 1 − m/2. Shift the origin to the middle with v = w − 1/2. The weight divided by its mean is then 1 − gv, where

g = m / (1 − m/2).

The constant part of the weight gives S = sin(Φ/2)/(Φ/2), as before. In the part linear in v, the cosine of Φv integrates to zero by symmetry, and the sine remains:

U exp(iΦ/2) = S + igJ, with J = ∫ v sin(Φv) dv from −1/2 to 1/2.

Integration by parts gives

J = 2 sin(Φ/2)/Φ² − cos(Φ/2)/Φ.

The two contributions are a quarter period apart, so their squares add: I = S² + g²J². At Φ = π/2, J = √2(4 − π)/π², and

I = 8/π² + 2g²(4 − π)²/π⁴.

For the stepper g = 0.113, and the second term is 1.9 × 10⁻⁴. The quarter-wave intensity of pupil (b) is then 0.8108, against 0.8106 for pupil (a).

PROBLEM 6. The same lag in a line pattern

A grating of period p is lit coherently along the axis. The pupil passes the orders 0 and ±1, with real positive amplitudes a₀ and a₁, and blocks all others. How does defocus change the fundamental of the image?

Solution. The first orders travel at sin θ₁ = λ/(np), and both lag by the same φ₁ = kz(1 − cos θ₁). With q = 2π/p the field is, apart from a common phase,

U = a₀ + 2a₁ exp(−iφ₁) cos(qx).

Its squared magnitude is

I = a₀² + 2a₁² + 4a₀a₁ cos φ₁ cos(qx) + 2a₁² cos(2qx).

Defocus multiplies the fundamental, the term in cos(qx), by cos φ₁. The other terms do not change.

At φ₁ = π/2 the fundamental vanishes, and the remaining modulation has the period p/2. If the first orders sit at the pupil edge, p = λ/NA and φ₁ = Φ. The quarter-wave limit that leaves a point image at 8/π² of its peak then removes the fundamental of this grating completely. The quarter-wave range must therefore be read together with the pattern it is meant for.

PROBLEM 7. Depth inside a resist film

A flat resist film of index nᵣ lies at the wafer surface. Treat it as non-absorbing, leave out reflections from below, and let transmission through its surface add no phase. What range does the quarter-wave limit allow for depths inside the film?

Solution. The transverse wavenumber is continuous at the flat surface, so nᵣ sin θᵣ = n sin θ₀ = NA for the edge wave. Let the film surface lie at z = s, measured from the focus that the lens would form without the film. At depth t inside the film the edge path difference is

W = ns(1 − cos θ₀) + nᵣt(1 − cos θᵣ).

The first term is set by the wafer height and is the same for all depths. It can place W = 0 at any chosen depth. The second term changes with t at the rate nᵣ(1 − cos θᵣ). Between W = −λ/4 and W = +λ/4 the depth changes by

Dᵣ = λ / [2nᵣ(1 − cos θᵣ)] = λ / [4nᵣ sin²(θᵣ/2)].

This is the formula of Problem 4 with the index and angle of the film. Dividing the two ranges at equal NA gives

Dᵣ/D = (nᵣ/n) cos²(θᵣ/2) / cos²(θ₀/2).

For nᵣ > n the angle θᵣ is smaller than θ₀, so the ratio exceeds nᵣ/n. A given height costs less focus inside the film than in the gap above it.

PROBLEM 8. The stepper over the step

The stepper has λ = 365 nm and NA = 0.45. The wafer carries wide flat areas at two levels, h = 1000 nm apart.

(a) Find the range.
(b) A thin resist follows the step, and the image is judged at its surface. Do both levels stay within the quarter-wave limit if best focus lies on one level? If it lies midway?
(c) What happens to the grating whose first orders sit at the pupil edge?
(d) A thick resist with a flat top buries the step. Its assumed index is 1.7. Repeat the test with W = 0 on one level.
(e) Which NA would use up the limit in each case of (b)?

Solution.

(a) The paraxial half-range is 901 nm and the paraxial range 1800 nm. The full formula gives a half-range of 853 nm and a range of D = 1710 nm.

(b) The resist surfaces are h apart in the gap, so the index n applies. The table lists the edge path difference at the worse level and the point-image intensity there, for equal amplitude per solid angle.

Best focus | Defocus (nm) | |W|/λ | Intensity
on one level | 1000 | 0.293 | 0.748
midway | 500 | 0.147 | 0.931

Focus on one level puts the other beyond a quarter wave. Focus midway keeps both inside, because the condition is then h ≤ D instead of h ≤ D/2. The focus may still err by (D − h)/2 = 353 nm in either direction before one level reaches the limit.

(c) The period is p = λ/NA = 811 nm. With midway focus, the fundamental at both levels is multiplied by cos Φ = 0.605. With focus on one level, the factor at the other is −0.267. The negative sign means that the fundamental has its maxima where the fundamental of the focused image has its minima.

(d) Both levels now lie inside the film. The range there is Dᵣ = 3010 nm. With W = 0 on one level, the other has |W|/λ = 0.166, which is below 1/4. In this model the buried step passes even without midway focus.

(e) Solve the range formula for the aperture. From cos θ₀ = 1 − λ/(2nD) and NA² = n²(1 − cos²θ₀),

NA² = nλ/D − λ²/(4D²), for λ < 2nD.

Midway focus needs D = h, which gives NA = 0.576. Focus on one level needs D = 2h, which gives NA = 0.417. The stepper's aperture lies between the two, in agreement with (b).

The paraxial formula would allow NA = √(nλ/h) = 0.604 for midway focus. At that aperture the full range is 898 nm, which is less than the step. The full formula is therefore the one to use when the aperture is chosen for a given step.